Phonon transmission and heat conductance through one altered bond

Q: Take two identical chains of masses and springs and join them end to end by a spring of a different strength. The material is the same on both sides. Why should a wave be reflected at all?

A: Because the joint answers a given force with a different stretch. Let every mass be m, the spacing a, and every spring k, except the one between sites 0 and 1, which is k' > 0. The left chain occupies n ≤ 0 and the right chain n ≥ 1, both without end. Let uₙ be the displacement of mass n. I assume harmonic forces between nearest neighbours and motion along one coordinate. Away from the joint,

m üₙ = k(uₙ₊₁ − uₙ) + k(uₙ₋₁ − uₙ).

Insert uₙ = exp(iqna − iωt), where q is the wavenumber and ω the angular frequency:

mω² = k(2 − e^{iqa} − e^{−iqa}) = 2k(1 − cos qa) = 4k sin²(qa/2).

With θ = qa/2 this reads

ω = ω_m sin θ,  ω_m = 2√(k/m).

For 0 < qa < π the group velocity dω/dq = (a/2)ω_m cos θ is positive, so this wave carries energy to the right. I keep q in that range.

Q: Then write down the scattered wave. But where do you measure its phase from? A careless choice will leave stray factors.

A: From the middle of the altered bond, at n = 1/2, because the structure is symmetric about that point. Dropping the common factor e^{−iωt},

n ≤ 0: uₙ = e^{iq(n−1/2)a} + R e^{−iq(n−1/2)a},
n ≥ 1: uₙ = T e^{iq(n−1/2)a}.

R and T are the reflected and transmitted amplitudes. At the two sites that matter,

u₀ = e^{−iθ} + R e^{iθ},  u₁ = T e^{iθ}.

Q: You have two unknowns. What fixes them? Displacements need not be continuous across a spring.

A: Newton's equations for masses 0 and 1 fix them. The true equation for mass 0 is

m ü₀ = k(u₋₁ − u₀) + k'(u₁ − u₀).

Now continue the left-hand formula one site too far, to n = 1, and call the result ũ₁. It is not the displacement of a real mass. The formula solves the bulk equation at every site, so it also obeys

m ü₀ = k(u₋₁ − u₀) + k(ũ₁ − u₀).

Subtracting the two equations gives

k(ũ₁ − u₀) = k'(u₁ − u₀).

For mass 1 the true equation is m ü₁ = k(u₂ − u₁) + k'(u₀ − u₁). Continue the right-hand formula back to n = 0 and call the result û₀. Then m ü₁ = k(u₂ − u₁) + k(û₀ − u₁), and subtraction gives

k(u₁ − û₀) = k'(u₁ − u₀).

What is continuous is therefore the force: both chains feel the one force k'(u₁ − u₀) that the bond carries.

Q: Do the algebra in full. I want to see where each sign comes from.

A: The two continued displacements are ũ₁ = e^{iθ} + R e^{−iθ} and û₀ = T e^{−iθ}. Hence

ũ₁ − u₀ = (e^{iθ} − e^{−iθ}) + R(e^{−iθ} − e^{iθ}) = 2i sin θ (1 − R),
u₁ − û₀ = T(e^{iθ} − e^{−iθ}) = 2i sin θ T.

Both differences, multiplied by k, equal the same force, and sin θ is not zero, so

R = 1 − T.

Use this in the true stretch of the bond:

u₁ − u₀ = T e^{iθ} − e^{−iθ} − (1 − T)e^{iθ}
= 2T e^{iθ} − (e^{iθ} + e^{−iθ})
= 2T e^{iθ} − 2 cos θ.

The condition k(u₁ − û₀) = k'(u₁ − u₀), divided by 2, becomes

ik T sin θ = k'(T e^{iθ} − cos θ).

Collect T on one side and write e^{iθ} = cos θ + i sin θ:

T[k' cos θ + i(k' − k) sin θ] = k' cos θ.

Divide by k' cos θ, which is not zero inside the band:

T[1 + i(1 − k/k') tan θ] = 1.

With η = k/k' − 1 this is

T = 1/(1 − iη tan θ).

Q: That is an amplitude. A probability must compare energies, and you have not shown that |T|² does so.

A: The power crossing a bond to the right is the force of mass n on mass n+1 times the velocity of mass n+1. That force is −k(uₙ₊₁ − uₙ). For a wave of amplitude A, with the real part as the physical displacement, the time average is

J = −½k Re[(uₙ₊₁ − uₙ)(u̇ₙ₊₁)*].

Since u̇ = −iωu, its conjugate is iωu*, and

J = −½k Re[iω|A|²(1 − e^{−iqa})] = ½kω|A|² sin qa.

The incident and transmitted waves have the same k, ω and q, so the ratio of their fluxes is |T|². The transmission probability is

τ = |T|² = 1/[1 + (k/k' − 1)² tan²(qa/2)].

Energy balances as well. From R = 1 − T = −iη tan θ/(1 − iη tan θ),

|R|² = η² tan²θ/(1 + η² tan²θ),

and |R|² + |T|² = 1. In a classical wave τ is the transmitted fraction of the energy flux. For a single phonon it is the probability of passing.

Q: The result contains only η². Are you saying that a bond which is too stiff does the same harm as one which is too soft?

A: For equal |η| the transmitted energy is the same, but the phase of T has the opposite sign. The two sides do not have the same range, though. Softening the bond lets η grow without limit. Stiffening it takes η from 0 only to −1, and at that limit the two end masses move as one body of mass 2m:

k' → ∞: τ = 1/(1 + tan²θ) = cos²θ.

A bond with k' = k/2 has η = +1 and transmits the same fraction. Every bond with k' ≥ k/2 has |η| ≤ 1 and transmits at least cos²θ.

Q: And for long waves? I would expect a single bad bond to be invisible to them.

A: It is, provided the wave is long enough for that bond. For small θ,

τ ≈ 1 − η²(qa/2)²,

which requires |η|qa/2 ≪ 1. For a very weak bond η ≈ k/k', so the condition is qa ≪ 2k'/k. If q is instead held fixed while k' → 0, the second term in the denominator dominates and

τ ≈ (k'/k)² cot²θ.

The limits q → 0 and k' → 0 therefore cannot be exchanged. At the other end of the band, qa → π, the tangent diverges and τ → 0 unless k' = k.

The same content in terms of frequency follows from tan²θ = sin²θ/(1 − sin²θ) = ω²/(ω_m² − ω²):

τ = (ω_m² − ω²)/(ω_m² − ω² + η²ω²).

Setting τ = 1/2 gives η²ω² = ω_m² − ω², so for η ≠ 0 half the energy passes at

ω_half = ω_m/√(1 + η²).

Any altered bond passes low frequencies best. For k' ≥ k/2, ω_half stays at or above ω_m/√2; only a softer bond pushes it lower, towards ω_m k'/k, and acts as a narrow low-pass filter.

Q: A stiff bond ought to have a vibration of its own. Have you lost it?

A: It lies outside the band. Try a motion that is odd about the bond and decays away from it:

uₙ = A zⁿ⁻¹ for n ≥ 1, with z = −e^{−κ}, κ > 0, and u₀ = −u₁ = −A.

The force condition k(u₁ − û₀) = k'(u₁ − u₀), with û₀ = A/z, gives

k(1 + e^{κ}) = 2k', so e^{κ} = 2k'/k − 1.

This exceeds 1 when k' > k. The bulk equation then gives

mω² = k(2 − z − 1/z) = k(2 + e^{κ} + e^{−κ}) = k(1 + e^{κ})²/e^{κ},

ω² = 4k'²/[m(2k' − k)].

For k' = 3k this is 7.2 k/m, above the band top at 4 k/m. The mode decays into both chains and, in the harmonic model, carries no steady heat.

Q: Heat is carried by all frequencies together. How do you pass from τ to a conductance?

A: Attach a thermal reservoir to the far end of each chain and let no phonon scatter on the way to the joint. In an interval dq there are dq/2π modes per unit length. Each holds energy ħωn, where n = 1/(eˣ − 1) and x = ħω/(k_BΘ), with Θ the temperature. They arrive at speed dω/dq, so the energy per unit time that passes is τħωn dω/2π. By the mirror symmetry of the structure, τ is the same from either side. For a small temperature difference the net current per kelvin is

G = ∫₀^{ω_m} (dω/2π) ħω (∂n/∂Θ) τ.

Differentiation gives ħω ∂n/∂Θ = k_B x²eˣ/(eˣ − 1)², and (eˣ − 1)² = 4eˣ sinh²(x/2), so

G = ∫₀^{ω_m} (dω/2π) k_B [x/(2 sinh(x/2))]² τ(ω).

Q: What does this integral do when it is cold, and when it is hot?

A: When it is cold enough that all thermally excited waves have τ ≈ 1, put dω/2π = (k_BΘ/h)dx and extend the upper limit to infinity. The integral of x²eˣ/(eˣ − 1)² is π²/3, so

G → π²k_B²Θ/(3h).

The bond has dropped out.

When k_BΘ ≫ ħω_m the square bracket tends to 1. Let s = ω/ω_m and β² = η² − 1, taking |η| > 1. Then

τ = (1 − s²)/(1 + β²s²) = −1/β² + [(1 + β²)/β²]/(1 + β²s²),

and integration over s from 0 to 1 gives

G_cl = (k_Bω_m/2π)[−1/β² + (1 + β²) arctan(β)/β³].

For a very weak bond the bracket tends to π/(2η), so G_cl ≈ k_Bω_m k'/(4k). This is linear in k', although τ at a fixed frequency falls as k'². The reason is that the open window, which ends near ω_half ≈ ω_m k'/k, itself narrows in proportion to k'.

Q: Give me numbers for something real.

A: Consider two SiC crystals joined by a weak bond and crossed along the cubic [111] axis. Treat each Si–C bilayer as one rigid mass, m = 40.1 u. With a rough lattice constant of 0.436 nm, the bilayer spacing and the area per chain are

a = 0.436 nm/√3 = 0.252 nm,
S = (√3/4)(0.436 nm)² = 0.0823 nm².

The long-wave limit of the dispersion gives the sound speed v = a√(k/m). A rough longitudinal speed of 13 km/s then sets

k = m(v/a)² ≈ 178 N/m,
ω_m/2π = v/(πa) ≈ 16.4 THz.

I choose k' = k/3 ≈ 59 N/m as an example of a weak bond; it is not a measured value. Then η = 2 and half transmission falls at 16.44/√5 ≈ 7.35 THz. At qa = π/2 the tangent is 1 and τ = 1/(1 + 4) = 0.20. Other points are:

qa = 0.10π: 2.6 THz, τ = 0.91
qa = 0.25π: 6.3 THz, τ = 0.59
qa = 0.75π: 15.2 THz, τ = 0.041

For the conductance, β = √3 and arctan β = π/3, so the classical bracket is −1/3 + 4π/(9√3) = 0.473. Multiplied by k_Bω_m/2π ≈ 227 pW/K, it gives 107 pW/K per chain. But ħω_m/k_B is 789 K, so 300 K is not classical. Gauss–Legendre quadrature of the full integral gives

G = 99.8 pW/K per chain,

7% below the classical value. The third figure serves only to compare versions of the model; the rough inputs do not support it as a prediction. At 2 K the same integral gives 1.89 pW/K, which is the low-temperature law to the digits shown. That value belongs to an isolated chain. In a crystal, sideways coupling leaves very few lateral modes excited at 2 K, and the conductance per chain is smaller by orders of magnitude.

If the chains stood side by side without touching, the conductance per area would be

G/S ≈ 1.2 GW/(m² K).

Q: With k' = k there is no interface, yet your formula would still give a finite conductance. What are you really calculating?

A: A conductance between two reservoirs. With k' = k it is 191 pW/K at 300 K, set by the finite number of modes that can carry heat. The weak bond lowers it to 52% of that. If one wants the resistance added by the bond, a simple convention is to subtract the perfect-chain resistance:

1/99.8 − 1/191 ≈ 1/209 (in K/pW),

which corresponds to 209 pW/K. A quoted interface conductance therefore has to say where the two temperatures are defined.

Q: A crystal is not a bundle of separate chains. Does the formula survive sideways coupling?

A: The transmission does, under a condition; the conductance changes a great deal. Let side springs k_s join neighbouring chains, equally everywhere, including at the interface. For a wave with phase step φ along one lateral direction, the side springs add the restoring force

k_s(2 − e^{iφ} − e^{−iφ})u = 2k_s(1 − cos φ)u.

It acts like a spring tying each mass to its site. The term is the same in the true and the continued equations, so it cancels in the subtraction, and τ at fixed normal wavenumber is unchanged. The frequency does change:

ω² = ω_s² + ω_m² sin²θ,

where mω_s² is the sum of 2k_s(1 − cos φ) over both lateral directions. With s = sin θ, dω = (ω_m² s/ω)ds, which is smaller than the uncoupled ω_m ds because ω > ω_m s. Waves now approach the interface more slowly, and their higher frequencies are also less excited. Both effects lower G.

To size this I used a square lattice with the same area per chain and k_s = m v_T²/S ≈ 45 N/m, from a rough transverse sound speed v_T = 7.5 km/s. Averaging over the lateral phases on a uniform mesh gives 39.8 pW/K per chain, or about 480 MW/(m² K). That is 40% of the value for uncoupled chains. The sites of a (111) plane really form a triangular lattice; with the same area per chain and the same sound speeds, that arrangement gives 41.5 pW/K, about 4% more.

Q: You have also left out transverse waves, the motion inside a bilayer, and anharmonic forces.

A: Their sizes can be estimated one at a time, each with the other simplifications kept.

Two transverse branches, with the same k'/k and no side coupling, would add 121 pW/K to the 99.8.

For motion inside the bilayer, replace each mass by a Si and a C atom and use springs 2k both within and between bilayers. Two such springs in series have stiffness k, so the sound speed is kept. The joining spring becomes 0.4k, since 1/k' − 1/(2k) = 2.5/k keeps the added compliance. Solving this scattering problem numerically over frequency gives 109 pW/K from the acoustic band and 0.07 pW/K from the optical band. For these equal springs the total is about 10% above the rigid-bilayer value. If the spring between bilayers is made from 1/3 to 3 times as stiff as the one within, with the sound speed and the added compliance kept, the total shifts by −5% to +6% from its equal-spring value, which places it 4% to 16% above the rigid-bilayer value. The optical share is not a value for SiC: this chain's optical band reaches about 36 THz, whereas that of SiC ends near 29 THz.

For anharmonicity, give the weak bond a Morse energy D(1 − e^{−αy})², where y is its stretch. Its second derivative is

2Dα²(2e^{−2αy} − e^{−αy}) ≈ k'(1 − 3αy),  k' = 2Dα².

Summing the quantum thermal motion over the modes of an 800-site chain gives an rms stretch of 8.7 pm at 300 K. With a rough α = 18 nm⁻¹, this first-order formula changes the stiffness by 3αy ≈ 0.47 of itself. Holding the bond at the softened or stiffened value gives 57 or 134 pW/K. The change is too large for a first-order formula to be accurate: the full second derivative multiplies k' by 0.61 or 1.57, which gives about 65 or 140 pW/K. These frozen cases are not an anharmonic calculation, and they overstate the effect: the bond is stretched and compressed in turn, and the two changes largely cancel. The classical thermal average of the second derivative at 300 K is about 0.976k', which gives about 98 pW/K; inelastic scattering at the bond is not included in that figure. The 8.7 pm also belongs to an isolated chain; with the side springs above, the rms stretch falls to about 5.4 pm.

Q: So how close is this to a real bonded SiC interface?

A: It gives a scale, not a prediction. Room-temperature conductances of solid interfaces are roughly tens to hundreds of MW/(m² K), so the uncoupled-chain value of 1.2 GW/(m² K) is high. The side-coupled value of 480 MW/(m² K) looks closer, but it counts only longitudinal waves, whereas a measurement includes the transverse ones too. Both figures are also two-reservoir values; subtracting the resistance of the perfect lattice, as above, raises them to about 2.5 GW/(m² K) and about 800 MW/(m² K). That 480 MW/(m² K) falls within the range is therefore not evidence that the model is accurate. A real bonded interface may also break the assumption of a single clean, ordered bond plane. Suppose a disordered layer 2 nm thick, with a rough conductivity of 1 W/(m K), lies at the joint. Its own conductance is 500 MW/(m² K). Added in series as a simple resistance, it would bring 1.2 GW/(m² K) down to about 350 MW/(m² K). Roughness, voids and long-range forces are further departures that I have not sized. Within its assumptions, the formula for τ describes one altered bond; the heat flow through a real joint also depends on everything else that lies there.
